# Why the root-3 surface of Si-terminated SiC(0001) is a Mott insulator

**Q:** On Si-terminated SiC(0001) with the $\sqrt3\times\sqrt3$ reconstruction I find a gap, yet I am told that each cell carries one dangling-bond electron. Where does that electron come from?

**A:** Each cell has three top-layer silicon atoms, with one dangling-bond electron each, and one silicon adatom with four valence electrons. That makes seven. Three back bonds take six, and one electron is left in the orbital pointing out of the adatom.

A nonmagnetic band holds two electrons per cell. An odd count therefore cannot fill a whole number of bands, and band theory without magnetism predicts a metal as long as the cell is not enlarged.

**Q:** How wide is the band in question?

**A:** Take one orbital per adatom on a triangular lattice, with hopping $t>0$ between nearest neighbours and the orbital energy as zero. With $\theta_i=\mathbf k\cdot\mathbf a_i$,

$$\varepsilon(\mathbf k)=-2t[\cos\theta_1+\cos\theta_2+\cos(\theta_1-\theta_2)].$$

Multiplying out a square gives

$$|1+e^{i\theta_1}+e^{i\theta_2}|^2=3+2[\cos\theta_1+\cos\theta_2+\cos(\theta_1-\theta_2)]=3-\varepsilon/t.$$

The left side lies between 0 and 9, so $-6t\le\varepsilon\le3t$. The lower edge is at $\mathbf k=0$ and the upper one at the zone corner, where the three phase factors cancel. The width is $W=9t$.

As rough values for this surface I take a SiC lattice constant of 0.308 nm and $W=0.35$ eV. The adatoms are then $\sqrt3\times0.308=0.533$ nm apart, and $t=0.35/9=0.0389$ eV. At half filling the density of states at the Fermi level is about 7 per eV per cell, so this band alone gives no gap.

**Q:** What does the band picture leave out?

**A:** The cost $U$ of putting two electrons on one adatom. The Hubbard model adds it to the hopping:

$$H=-t\sum_{\langle ij\rangle\sigma}(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma})+U\sum_i n_{i\uparrow}n_{i\downarrow}.$$

I take $U=2.0$ eV, again a rough value, so $U/W=5.7$.

In the uncorrelated Fermi sea each spin occupies a site with probability 1/2, independently of the other. Double occupancy is 1/4, and the energy per site is $e_0+U/4$. Summing the filled band gives $e_0=-1.977t=-0.077$ eV, hence $-0.077+0.500=0.423$ eV. With one electron fixed on each site the energy is zero.

The localized state is lower once $U>4|e_0|=7.9t=0.31$ eV. This compares two trial states and does not locate the metal-insulator transition, since a correlated metal can lower its energy by avoiding double occupancy.

**Q:** I measure a gap, not a total energy. What is the gap here?

**A:** For $N$ electrons on $N$ sites it is the cost of adding an electron in one place and removing one far away:

$$\Delta=E(N+1)+E(N-1)-2E(N).$$

Start with all spins up, where the calculation can be done in full. All up orbitals are filled, and their energies sum to zero because the hopping matrix has no diagonal elements. So $E=0$ for $N$ electrons.

An added down electron meets an up electron on every site. It pays $U$ and takes the lowest band energy, giving $U-6t$. Removing an up electron from the band top gives $-3t$. The polarised gap is

$$\Delta_{\rm pol}=(U-6t)+(-3t)-0=U-9t=U-W,$$

or $2.00-0.35=1.65$ eV.

**Q:** My surface is not fully polarised. Why should that number apply?

**A:** It need not apply exactly, but it can be bracketed. Consider a fixed cluster containing both band edges, and work to first order in $t/U$.

With one electron per site, every hop creates a doubly occupied site and an empty one. There is no first-order energy, and $E(N)=0$ at this order. With one electron missing, the hole can exchange places with any of six neighbours, each with amplitude of size $t$. Let $\psi_m$ be the largest component of an eigenstate with kinetic energy $E$. Then

$$|E||\psi_m|\le\sum_n|H_{mn}||\psi_n|\le6t|\psi_m|,$$

so $E\ge-6t$ for any arrangement of spins. An extra electron makes one doubly occupied site, which also has six moves, so $E(N+1)\ge U-6t$. Adding the two gives $\Delta\ge U-12t$.

The polarised states are valid trial states for $N\pm1$ electrons, so the true energies are no higher than theirs. That gives the other side:

$$\Delta=U-ct,\qquad 9\le c\le12.$$

For our numbers the first-order gap lies between 1.53 and 1.65 eV. Reversing the sign of $t$ exchanges the roles of the added and removed electron and leaves the bracket unchanged.

**Q:** Has this been compared with a full solution?

**A:** Yes, on a periodic nine-site cluster. The restricted first-order problem gives kinetic energies $-4t$ for the hole and $-6t$ for the doubly occupied site, so $c=10$ and $U-ct=1.61$ eV. The hole lies below its polarised value of $-3t$, so its best spin background is not the polarised one.

The full Hamiltonian gives 1.647 eV. The difference comes from higher orders. They lower $E(N)$ to $-0.036$ eV, which raises the gap by 0.072 eV. They also lower $E(N+1)+E(N-1)$ from 1.611 to 1.575 eV, and $1.575+0.072=1.647$ eV. The near agreement with $U-W$ is thus a partial cancellation in this cluster, not a measure of accuracy for an infinite surface.

Double occupancy is 0.002 per site, against 0.25 in the Fermi sea.

**Q:** Does the gap open as soon as $U$ exceeds $W$?

**A:** The calculation does not show a sharp threshold there. Setting $U-ct=0$ suggests a transition at $U$ of order $W$, but it extrapolates a large-$U$ formula to where it is no longer justified.

With $t$ fixed, the nine-site gap is zero at $U=0$, 0.12 eV at $U=0.35$ eV and 0.41 eV at $U=0.70$ eV. A small cluster can show a gap where an infinite sheet is metallic, so the first nonzero value does not settle the matter. The argument for this surface rests on $U$ being several times $W$.

**Q:** Could the gap instead come from magnetic order?

**A:** Order can open a gap in band theory: antiferromagnetic order enlarges the cell, while ferromagnetic order splits the band within the same cell. To see whether the gap needs order, compare the energy scales. Let $V_1$ be the repulsion between electrons on neighbouring adatoms. On two sites, measure energies from $V_1$, the repulsion energy with one electron on each. The singlet with one electron on each then has energy zero and couples with strength $2t$ to the symmetric state with both on one site, at energy $U-V_1$. The lower eigenvalue is

$$E_s=\tfrac12\left[(U-V_1)-\sqrt{(U-V_1)^2+16t^2}\right]\simeq-\frac{4t^2}{U-V_1}.$$

The triplet cannot hop and stays at zero, so the splitting is $J=4t^2/(U-V_1)$. With $V_1=0.644$ eV, estimated below, this is $4(0.0389)^2/1.356=0.0045$ eV, or about 52 K.

At room temperature $k_BT=0.026$ eV exceeds $J$ and is far below $U$, so the spins can be disordered while nearly every site stays singly occupied. The limit $U-12t$ was derived for any spin arrangement, so at first order the gap survives this disorder. Magnetic order may appear when the surface is cold, but the gap does not need it.

**Q:** Two electrons on one silicon atom should repel by far more than 2 eV. Why is $U$ so small?

**A:** The bare value is indeed larger. A spherically averaged Hartree-Fock calculation for the free Si atom, which omits correlation, gives about 10.9 eV for an $sp^3$ hybrid in a small basis set (cc-pVDZ); larger sets lower this by up to about 0.6 eV. The substrate then screens this repulsion.

Treat SiC as a half-space of dielectric constant $\epsilon=9.7$, with a charge $q$ at height $d$ above it. Outside, the response is that of an image charge $q'$ at depth $d$; inside, the field is that of a charge $q''$ at the original position. Continuity of the potential requires $q+q'=q''$, and continuity of the normal displacement requires $q-q'=\epsilon q''$. Eliminating $q''$,

$$q'=-\beta q,\qquad \beta=\frac{\epsilon-1}{\epsilon+1}=0.813.$$

A site with $n$ electrons gains the image energy $-n^2\beta e^2/(4\pi\epsilon_0\,4d)$. Since $U=E_2+E_0-2E_1$, the factor is $4-2=2$, and $U$ falls by $\beta e^2/(4\pi\epsilon_0\,2d)$. For $d=0.10$ nm this is about 5.9 eV, leaving about 5.0 eV.

The orbital also spreads into the back bonds. Assuming 70% of its charge on the adatom and the rest shared by three silicon atoms 0.25 nm away, with the image term held fixed, I get about 2.5 eV. Holding it fixed overstates the screening: if the image charge is spread in the same way, with all the charge at height $d$, the result is about 3.6 eV when the 0.25 nm bond length is used as the in-plane distance, and about 3.3 eV with the actual in-plane distance of 0.18 nm. A point charge above a continuum is also a crude picture here, because $d$ is smaller than the orbital's root-mean-square radius of 0.16 to 0.17 nm, depending on the basis set. The estimate shows how screening can bring $U$ down to a few eV, but it does not predict $U$: moving $d$ from 0.10 to 0.12 nm alone changes the fixed image term by about 1 eV. Also, 9.7 is the static dielectric constant, which includes the slow response of the lattice. The electronic value, about 6.6, would raise the estimate from 2.5 to 3.0 eV.

**Q:** Could the electrons pair up instead, leaving some adatoms doubly occupied and others empty?

**A:** That would also give an insulator, but not a Mott insulator, so it must be excluded. Let $q_i=n_i-1$, which is $-1$, 0 or 1. In a neutral pattern the number of doubly occupied sites is $\frac12\sum_iq_i^2$. Without hopping,

$$E=\frac U2\sum_iq_i^2+\frac12\sum_{i\ne j}V_{ij}q_iq_j=\frac12\sum_{\mathbf k}[U+V(\mathbf k)]|q_{\mathbf k}|^2,$$

where $V(\mathbf k)=\sum_{\mathbf R\ne0}V(R)\cos\mathbf k\cdot\mathbf R$ and $\sum_{\mathbf k}|q_{\mathbf k}|^2=\sum_iq_i^2$. If $U+V(\mathbf k)$ is positive everywhere, every charge pattern costs energy.

The image model gives

$$V(R)=\frac{e^2}{4\pi\epsilon_0}\left[\frac1R-\frac{\beta}{\sqrt{R^2+4d^2}}\right],$$

and hence the value of $V_1$ used above. On a $12\times12$ mesh of wave vectors the minimum is $-1.10$ eV, at the zone corner. There $U+V=0.90$ eV, so uniform charge is stable in this estimate. With the electronic dielectric constant of about 6.6 and the same $U$, the margin would be about 0.6 eV.

The distant repulsion matters. With nearest neighbours alone the minimum would be $-3V_1=-1.93$ eV, leaving a margin of just 0.07 eV.

Lattice relaxation works the other way. If the force on an adatom changes by $F$ per added electron and its spring constant is $K$, minimizing $\frac12Kx^2-Fqx$ gives $-F^2q^2/2K$, which replaces $U$ by $U-F^2/K$. For assumed values $F=10$ eV/nm and $K=1000$ eV/nm$^2$ the reduction is 0.10 eV. At this $K$, $F$ near 30 eV/nm would use up the 0.90 eV margin.

**Q:** How does all this compare with a real sample, including a hot or doped one?

**A:** Measured separations between the filled and empty surface states are roughly 2 eV. If the measured peaks lie near the band centres, their separation should be compared with $U$; a separation between band edges should be compared with the model's 1.65 eV. Either way, the difference is within the uncertainty of $U$. Since $U$ was put in as a rough value, the model is consistent with the measured gap but does not predict it.

A real surface is not a rigid lattice with nearest-neighbour hopping. Relaxation could lower the gap by the 0.10 eV above. Second-neighbour hopping of $0.2t$ adds six moves for each carrier and lowers the first-order gap by at most $2\times6\times0.2t=0.09$ eV. The second figure is an upper bound, not an estimate. If both applied in full, the upper end of the first-order bracket would fall from 1.65 to about 1.46 eV and the lower end from 1.53 to about 1.34 eV. Optical absorption can also start below the transport gap: without hopping, an electron and a hole on neighbouring adatoms cost $U-V_1=1.36$ eV, while distant ones cost $U$.

Doping breaks the condition of one electron per cell. For $10^{18}$ donors per cm$^3$ and 1 V of band bending, the depletion layer gives the surface $\sqrt{2\epsilon\epsilon_0N_d\phi/e}=3.3\times10^{12}$ electrons per cm$^2$, or 0.8% of an electron per cell. Whether these are mobile or trapped is outside this model.

For heating, hold the gap and the structure fixed. The factor $e^{-\Delta/2k_BT}$ is about $10^{-14}$ at 300 K and $3.5\times10^{-4}$ at 1200 K. Thermal carriers are then far more numerous, though still few per adatom. The remaining values are in the numerical output.

## Calculated quantities

```
SiC lattice constant (rough input)    0.308 nm
adatom spacing                        0.533 nm
cell area                             0.2465 nm2
electrons left per cell               1
band width W (rough input)            0.35 eV
repulsion U (rough input)             2.00 eV
hopping t = W/9                       0.0389 eV
U/W                                   5.71
U/t                                   51.43
Fermi level from band centre of mass  0.835 t
density of states at Fermi level      7.21 per eV per cell
Fermi-sea band energy e0 per site     -1.977 t
crossing 4|e0| of trial states        7.91 t = 0.307 eV
polarised gap U-W                     1.650 eV
first-order lower limit U-12t         1.533 eV
nine sites: hole kinetic energy       -4.000 t
nine sites: doublon kinetic energy    -6.000 t
nine sites: c                         10.000
nine sites: U-ct                      1.611 eV
nine-site gap at U = 0.00 eV          0.000 eV
nine-site gap at U = 0.35 eV          0.115 eV
nine-site gap at U = 0.70 eV          0.410 eV
nine-site gap at U = 2.00 eV          1.647 eV
nine-site E(N) at U = 2 eV            -0.0359 eV
gap from fully polarised N state      1.575 eV
double occupancy per site, U = 2 eV   0.00195
six-site patch: c                     5.9762
six-site patch: U-gap at U = 1e4 t    5.9744 t
dielectric constant (rough input)     9.7
image distance d (input)              0.10 nm
image factor beta                     0.813
Si hybrid self-repulsion, bare        10.86 eV
outward shift of hybrid charge        0.062 nm
image reduction                       5.85 eV
screened U, hybrid on adatom only     5.01 eV
adatom weight, bond length (inputs)   0.7, 0.25 nm
screened U, spread into back bonds    2.49 eV
neighbour repulsion V1                0.644 eV
neighbouring pair cost U-V1           1.356 eV
exchange J                            4.46 meV
J/kB                                  52 K
lowest V(k), at zone corner           -1.10 eV
charge-order cost U+V(k)              0.90 eV
relaxation inputs F, K                10 eV/nm, 1000 eV/nm2
relaxation lowering F^2/K             0.10 eV
second-neighbour hopping (input)      0.2 t
its largest lowering of the gap       0.093 eV
donors, band bending (inputs)         1e+18 cm-3, 1.0 V
transferred sheet density             3.27e+12 cm-2
transferred electrons per cell        0.0081
kT and exp(-gap/2kT) at  300 K        0.0259 eV, 1.5e-14
kT and exp(-gap/2kT) at 1200 K        0.1034 eV, 3.5e-04
```
